# Surface d-band narrowing and level shift on an fcc (111) face: verification in Python

```python
"""Surface d-level shift of an fcc (111) face in the second-moment model.

Result under test: with nearest-neighbour hopping the rms d-band width at the
surface is r = sqrt(9/12) of the bulk one, and a neutral surface layer needs
    shift = (1 - r) * W * (N/10 - 1/2)      (rectangular bands)
W: bulk d-band width (eV); N: d electrons per atom (0 to 10);
shift: surface d-level centre minus bulk centre (eV, positive = upwards).
The bulk centre is the zero of energy. Checks use numerically summed Fermi
occupations and a five-orbital tight-binding slab.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.special import expit

W = 7.0
N_LATE, N_EARLY = 8.0, 2.0
TEMPERATURE = 300.0
KT = constants.k * TEMPERATURE / constants.e
SMEAR = 0.10          # eV, smooths the discrete k sums of the lattice model
U = 3.0               # eV per electron, assumed screening strength
r = np.sqrt(9 / 12)
Ws = r * W


def shift_formula(n):
    return (1 - r) * W * (n / 10 - 0.5)


# ---- Model bands: shapes with unit second moment, summed numerically ----
mid = (np.arange(8000) + 0.5) / 8000 * 2 - 1
rectangle = (np.sqrt(3) * mid, np.ones_like(mid) / mid.size)
ellipse_weight = np.sqrt(1 - mid**2)
ellipse = (2 * mid, ellipse_weight / ellipse_weight.sum())
rms_bulk = W / np.sqrt(12)


def occupation(shape, rms, centre, fermi):
    x, weight = shape
    return 10 * np.sum(weight * expit((fermi - centre - rms * x) / KT))


def bulk_fermi(shape, n):
    return brentq(lambda e: occupation(shape, rms_bulk, 0, e) - n, -6, 6)


def neutral_shift(shape, n, ratio=r):
    ef = bulk_fermi(shape, n)
    return brentq(lambda v: occupation(shape, ratio * rms_bulk, v, ef) - n,
                  -6, 6)


for shape in (rectangle, ellipse):
    assert abs(np.sum(shape[1] * shape[0]**2) - 1) < 1e-5
    assert abs(neutral_shift(shape, 5.0)) < 1e-7
for n in (2.0, 3.5, 6.0, 8.0):
    assert abs(neutral_shift(rectangle, n) - shift_formula(n)) < 1e-5
    # thermal corrections for the curved shape are of order KT**2/W
    general = (1 - r) * bulk_fermi(ellipse, n)
    assert abs(neutral_shift(ellipse, n) - general) < 1e-3

ef_late = bulk_fermi(rectangle, N_LATE)
excess = {n: occupation(rectangle, r * rms_bulk, 0,
                        bulk_fermi(rectangle, n)) - n
          for n in (N_EARLY, N_LATE)}
for n, value in excess.items():
    assert abs(value - 10 * (1 / r - 1) * (n / 10 - 0.5)) < 1e-4

# Finite screening: the level rises by U per excess electron
shift_u = brentq(lambda v: v - U * (occupation(
    rectangle, r * rms_bulk, v, ef_late) - N_LATE), -3, 3)
x_u = 10 * U / Ws
assert abs(shift_u - shift_formula(N_LATE) * x_u / (1 + x_u)) < 1e-4

# Contracted first interlayer spacing; hopping varies as distance**-5
contraction = 0.02
bond = np.sqrt(1 / 3 + 2 / 3 * (1 - contraction)**2)
r_relaxed = np.sqrt((6 + 3 * bond**-10) / 12)
shift_relaxed = neutral_shift(rectangle, N_LATE, r_relaxed)

# Surface d count changed by sp-d transfer
transfer = 0.1
shift_transfer = brentq(lambda v: occupation(
    rectangle, r * rms_bulk, v, ef_late) - N_LATE - transfer, -3, 3)

# ---- Five-orbital lattice model, nearest-neighbour distance = 1 ----
s2, s6 = np.sqrt(2), np.sqrt(6)
d_basis = np.array([
    [[0, 1, 0], [1, 0, 0], [0, 0, 0]],
    [[0, 0, 0], [0, 0, 1], [0, 1, 0]],
    [[0, 0, 1], [0, 0, 0], [1, 0, 0]],
    [[1, 0, 0], [0, -1, 0], [0, 0, 0]],
    [[-1, 0, 0], [0, -1, 0], [0, 0, 2]]], float)
d_basis /= np.array([s2, s2, s2, s2, s6])[:, None, None]
scale = W / np.sqrt(12 * 12 * (36 + 2 * 16 + 2 * 1) / 5)
dds, ddp, ddd = -6 * scale, 4 * scale, -1 * scale


def hopping(direction):
    """Hopping matrix from sigma, pi and delta projectors on the bond."""
    u = direction / np.linalg.norm(direction)
    trial = np.eye(3)[np.argmin(abs(u))]
    a = np.cross(u, trial)
    a /= np.linalg.norm(a)
    b = np.cross(u, a)
    tensors = [
        (dds, np.sqrt(1.5) * (np.outer(u, u) - np.eye(3) / 3)),
        (ddp, (np.outer(u, a) + np.outer(a, u)) / s2),
        (ddp, (np.outer(u, b) + np.outer(b, u)) / s2),
        (ddd, (np.outer(a, a) - np.outer(b, b)) / s2),
        (ddd, (np.outer(a, b) + np.outer(b, a)) / s2)]
    h = np.zeros((5, 5))
    for strength, tensor in tensors:
        c = np.einsum('iab,ab->i', d_basis, tensor)
        h += strength * np.outer(c, c)
    return h


lattice = np.array([[1, 0, 0], [0.5, np.sqrt(3) / 2, 0],
                    [0.5, np.sqrt(3) / 6, np.sqrt(2 / 3)]])
in_plane = np.array([[1, 0, 0], [0, 1, 0], [-1, 1, 0]])
upward = np.array([[0, 0, 1], [-1, 0, 1], [0, -1, 1]])
for m in np.vstack([in_plane, upward]):
    assert abs(np.linalg.norm(m @ lattice) - 1) < 1e-12


def bloch(k, bonds):
    total = np.zeros((len(k), 5, 5), complex)
    for m in bonds:
        phase = np.exp(2j * np.pi * (k @ m[:k.shape[1]]))
        total += phase[:, None, None] * hopping(m @ lattice)
    return total


def dagger(matrix):
    return matrix.conj().transpose(0, 2, 1)


def half_mesh(n, dim):
    """Shifted k mesh; the other half follows from time reversal."""
    g = (np.arange(n) + 0.5) / n
    axes = [g] * (dim - 1) + [g[:n // 2]]
    return np.stack(np.meshgrid(*axes, indexing='ij'), -1).reshape(-1, dim)


k3 = half_mesh(20, 3)
h_bulk = bloch(k3, np.vstack([in_plane, upward]))
e_bulk = np.linalg.eigvalsh(h_bulk + dagger(h_bulk)).ravel()
mu2_bulk = np.mean(e_bulk**2)
skewness = np.mean(e_bulk**3) / mu2_bulk**1.5
assert abs(mu2_bulk - W**2 / 12) < 1e-8


def lattice_count(fermi):
    return 10 * np.mean(expit((fermi - e_bulk) / SMEAR))


def lattice_fermi(n):
    return brentq(lambda e: lattice_count(e) - n, -8, 8)


class Slab:
    def __init__(self, layers, nk):
        self.layers = layers
        k = half_mesh(nk, 2)
        plane = bloch(k, in_plane)
        plane = plane + dagger(plane)
        up = bloch(k, upward)
        h = np.zeros((len(k), layers, 5, layers, 5), complex)
        for i in range(layers):
            h[:, i, :, i, :] = plane
            if i + 1 < layers:
                h[:, i, :, i + 1, :] = up
                h[:, i + 1, :, i, :] = dagger(up)
        self.h = h.reshape(len(k), 5 * layers, 5 * layers)

    def solve(self, shift):
        diagonal = np.zeros(5 * self.layers)
        diagonal[:5] = diagonal[-5:] = shift
        e, c = np.linalg.eigh(self.h + np.diag(diagonal))
        weight = (abs(c)**2).reshape(len(e), self.layers, 5, -1).sum(2)
        return e, weight

    def charges(self, shift, fermi):
        e, weight = self.solve(shift)
        f = expit((fermi - e) / SMEAR)
        return 2 * np.einsum('kln,kn->l', weight, f) / len(e)

    def neutral(self, n):
        ef = lattice_fermi(n)
        return brentq(lambda v: self.charges(v, ef)[0] - n, -3, 3,
                      xtol=1e-4)


slab = Slab(7, 12)
e_slab, w_slab = slab.solve(0.0)
mu2_layers = np.einsum('kln,kn->l', w_slab, e_slab**2) / (5 * len(e_slab))
width_ratio = np.sqrt(mu2_layers[0] / mu2_bulk)
assert abs(width_ratio - r) < 1e-8
assert np.allclose(mu2_layers[1:-1], mu2_bulk, atol=1e-8)

fillings = np.arange(2, 10)
slab_shift = {int(n): slab.neutral(float(n)) for n in fillings}
assert slab_shift[2] < 0 < slab_shift[8]
larger_slab_shift = Slab(10, 16).neutral(N_LATE)
assert abs(larger_slab_shift - slab_shift[8]) < 0.05  # finite slab and mesh
second_layer = slab.charges(slab_shift[8], lattice_fermi(N_LATE))[1] - N_LATE

# Reversal on the lattice: unshifted surface layer already neutral
scan = np.arange(2.0, 8.01, 0.05)
unshifted = []
for n in scan:
    f = expit((lattice_fermi(n) - e_slab) / SMEAR)
    unshifted.append(2 * np.sum(w_slab[:, 0, :] * f) / len(e_slab) - n)
unshifted = np.array(unshifted)
crossings = [scan[i] - unshifted[i] * (scan[i + 1] - scan[i])
             / (unshifted[i + 1] - unshifted[i])
             for i in range(len(scan) - 1)
             if unshifted[i] * unshifted[i + 1] < 0]

# ---- Printed numbers ----
print(f"Bulk d-band width W: {W:.2f} eV")
print(f"Temperature: {TEMPERATURE:.0f} K, kT = {KT:.4f} eV")
print(f"Width ratio sqrt(9/12): {r:.4f}")
print(f"Width ratio from slab eigenstates: {width_ratio:.4f}")
print(f"Bulk second moment: {mu2_bulk:.4f} eV^2")
print(f"Surface second moment: {mu2_layers[0]:.4f} eV^2")
print(f"Surface d-band width: {Ws:.3f} eV")
print(f"Fermi level above bulk centre, N=8: {ef_late:.3f} eV")
for n in (N_EARLY, N_LATE):
    print(f"N={n:.0f}: unshifted surface excess {excess[n]:+.3f} electrons")
    print(f"N={n:.0f}: neutral shift, formula {shift_formula(n):+.4f} eV")
    print(f"N={n:.0f}: neutral shift, root search "
          f"{neutral_shift(rectangle, n):+.4f} eV")
print(f"N=5: neutral shift, formula {shift_formula(5):+.4f} eV")
thermal = neutral_shift(rectangle, N_LATE) - shift_formula(N_LATE)
print(f"Thermal change of shift, N=8: below {max(abs(thermal), 1e-6):.0e} eV")
print(f"Semi-elliptic band shift, N=8: "
      f"{neutral_shift(ellipse, N_LATE):+.4f} eV")
print(f"Assumed U: {U:.1f} eV; shift with this U, N=8: {shift_u:+.4f} eV")
print(f"Assumed spacing contraction: {100 * contraction:.0f} %")
print(f"Width ratio with contraction: {r_relaxed:.4f}")
print(f"Shift with contraction, N=8: {shift_relaxed:+.4f} eV")
print(f"Shift with {transfer:.1f} extra surface d electron, N=8: "
      f"{shift_transfer:+.4f} eV")
print(f"Lattice hoppings dds, ddp, ddd: "
      f"{dds:.3f}, {ddp:.3f}, {ddd:.3f} eV")
print(f"Skewness of fcc bulk d band: {skewness:+.3f} (no unit)")
print(f"fcc filling with Fermi level at centroid: "
      f"{lattice_count(0.0):.2f} electrons")
print(f"Lattice smearing: {SMEAR:.2f} eV")
print("Shifts in eV: rectangle | scaled fcc band | self-adjusted slab")
for n in fillings:
    print(f"N={n}: {shift_formula(n):+.3f} | "
          f"{(1 - r) * lattice_fermi(n):+.3f} | {slab_shift[int(n)]:+.3f}")
print("Slab sign reversals between N=2 and N=8: "
      + ", ".join(f"{c:.2f}" for c in crossings) + " electrons")
print(f"Second-layer charge left in slab, N=8: "
      f"{second_layer:+.3f} electrons")
print(f"Larger slab (10 layers) shift, N=8: {larger_slab_shift:+.3f} eV")
print("all assertions hold")
```

Output:

```
Bulk d-band width W: 7.00 eV
Temperature: 300 K, kT = 0.0259 eV
Width ratio sqrt(9/12): 0.8660
Width ratio from slab eigenstates: 0.8660
Bulk second moment: 4.0833 eV^2
Surface second moment: 3.0625 eV^2
Surface d-band width: 6.062 eV
Fermi level above bulk centre, N=8: 2.100 eV
N=2: unshifted surface excess -0.464 electrons
N=2: neutral shift, formula -0.2813 eV
N=2: neutral shift, root search -0.2813 eV
N=8: unshifted surface excess +0.464 electrons
N=8: neutral shift, formula +0.2813 eV
N=8: neutral shift, root search +0.2813 eV
N=5: neutral shift, formula +0.0000 eV
Thermal change of shift, N=8: below 1e-06 eV
Semi-elliptic band shift, N=8: +0.2663 eV
Assumed U: 3.0 eV; shift with this U, N=8: +0.2341 eV
Assumed spacing contraction: 2 %
Width ratio with contraction: 0.8864
Shift with contraction, N=8: +0.2385 eV
Shift with 0.1 extra surface d electron, N=8: +0.2207 eV
Lattice hoppings dds, ddp, ddd: -0.935, 0.624, -0.156 eV
Skewness of fcc bulk d band: -0.240 (no unit)
fcc filling with Fermi level at centroid: 4.72 electrons
Lattice smearing: 0.10 eV
Shifts in eV: rectangle | scaled fcc band | self-adjusted slab
N=2: -0.281 | -0.290 | -0.331
N=3: -0.188 | -0.193 | -0.296
N=4: -0.094 | -0.072 | -0.011
N=5: +0.000 | +0.026 | +0.036
N=6: +0.094 | +0.130 | +0.153
N=7: +0.188 | +0.205 | +0.246
N=8: +0.281 | +0.279 | +0.349
N=9: +0.375 | +0.345 | +0.384
Slab sign reversals between N=2 and N=8: 4.05 electrons
Second-layer charge left in slab, N=8: -0.122 electrons
Larger slab (10 layers) shift, N=8: +0.347 eV
all assertions hold
```
